# Formal polarization of centrosymmetric cubic LaAlO3: a program that tests the result

```python
"""
Result under test: cubic LaAlO3 has formal polarization P_z = e/(2 a^2)
modulo e/a^2, although it is centrosymmetric and has no spontaneous dipole.
Symbols: a = cubic edge, e = elementary charge (positive), z = height / a.
Polarizations are in e/a^2 unless a unit is stated.
The electronic test is a tight-binding model: O 2p plus one s orbital on each
cation, round parameters in eV, hopping proportional to 1/distance^2.
Bloch vectors C(k) are periodic in k; overlaps carry the orbital positions.
"""
import itertools
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad

names = ["La", "Al", "O1", "O2", "O3"]
sites = np.array([[0, 0, 0], [.5, .5, .5], [.5, .5, 0],
                  [.5, 0, .5], [0, .5, .5]], float)
formal = np.array([3, 3, -2, -2, -2], float)
nuclear = np.array([57, 13, 8, 8, 8], float)


def off_half(x):
    """Distance of x from the nearest half-integer."""
    return abs(x % 1.0 - 0.5)


# ---------- ionic sum, branches and inversion ----------
assert formal.sum() == 0
p_ionic = formal @ sites
assert all(off_half(p) < 1e-12 for p in p_ionic)
assert np.allclose(formal @ (sites + 0.137), p_ionic)
branches = set()
for shift in itertools.product((-1, 0, 1), repeat=5):
    branches.add(round(float(formal @ (sites[:, 2] + np.array(shift))), 9))
assert all(off_half(p) < 1e-9 for p in branches)
assert all(n - 0.5 in branches for n in range(-5, 6))
for charge in set(formal):
    for species in (nuclear == 57, nuclear == 13, nuclear == 8):
        original = {tuple(r) for r in sites[species] % 1}
        inverted = {tuple(r) for r in (-sites[species]) % 1}
        assert original == inverted
p_inverted = formal @ (-sites[:, 2])
assert abs((p_inverted - p_ionic[2]) - 1) < 1e-12
p_nuclear = nuclear @ sites[:, 2]
assert off_half(p_nuclear) < 1e-12
class_values = {}
for qa, qb in ((1, 5), (2, 4), (3, 3)):
    class_values[(qa, qb)] = np.array([qa, qb, -2, -2, -2]) @ sites[:, 2]
    assert abs(class_values[(qa, qb)] - (qb / 2 - 2)) < 1e-12

# ---------- tight-binding model ----------
cells = np.array(list(itertools.product((-1, 0, 1), repeat=3)), float)
core = np.array([3, 3, 4, 4, 4], float)      # charges without O 2p electrons
orbital_site = np.array([0, 1] + [2] * 3 + [3] * 3 + [4] * 3)
onsite = np.diag([8.0, 8.0] + [0.0] * 9)
v_al, v_la, v_sigma, v_pi = 2.5, 0.8, 0.6, -0.1
n_occ = 9


def hopping(pos, strength):
    t = np.zeros((len(cells), 11, 11))
    for r, cell in enumerate(cells):
        for i, j in itertools.product(range(5), repeat=2):
            d0 = np.linalg.norm(sites[j] + cell - sites[i])
            if d0 < 0.1 or d0 > 0.75:
                continue
            d = pos[j] + cell - pos[i]
            length = np.linalg.norm(d)
            l = d / length
            f = strength * (d0 / length) ** 2
            oi, oj = 2 + 3 * (i - 2), 2 + 3 * (j - 2)
            if i < 2 and j >= 2:
                t[r, i, oj:oj + 3] = f * (v_la, v_al)[i] * l
            elif i >= 2 and j < 2:
                t[r, oi:oi + 3, j] = -f * (v_la, v_al)[j] * l
            elif i >= 2 and j >= 2:
                t[r, oi:oi + 3, oj:oj + 3] = f * (
                    (v_sigma - v_pi) * np.outer(l, l) + v_pi * np.eye(3))
    return t


def model(pos, strength=1.0, n_perp=6, n_z=24):
    """Return P_z, gap, atomic static charges and Wannier-centre sum."""
    kp, kz = np.arange(n_perp) / n_perp, np.arange(n_z) / n_z
    k = np.stack(np.meshgrid(kp, kp, kz, indexing="ij"), axis=-1)
    phase = np.exp(2j * np.pi * (k @ cells.T))
    h = onsite + np.tensordot(phase, hopping(pos, strength), axes=(3, 0))
    assert np.allclose(h, np.conj(np.swapaxes(h, -1, -2)))
    energy, vec = np.linalg.eigh(h)
    gap = energy[..., n_occ].min() - energy[..., n_occ - 1].max()
    c = vec[..., :n_occ]
    z_orb = pos[orbital_site, 2]
    step = np.exp(-2j * np.pi * z_orb / n_z)
    following = np.roll(c, -1, axis=2) * step[:, None]
    overlap = np.conj(np.swapaxes(c, -1, -2)) @ following
    loop = np.prod(np.linalg.det(overlap), axis=2)
    centre = np.mean(-np.angle(loop) / (2 * np.pi))
    weight = (abs(c) ** 2).sum(axis=-1).mean(axis=(0, 1, 2))
    static = core - 2 * np.bincount(orbital_site, weights=weight)
    return core @ pos[:, 2] - 2 * centre, gap, static, centre


strengths = (0.0, 0.5, 1.0)
scan = [model(sites, s) for s in strengths]
for p, gap, static, centre in scan:
    assert gap > 3.0
    assert off_half(p) < 1e-8
    assert abs(centre) < 1e-8       # same centre sum as closed O 2p shells
p_cubic, gap_model, static, _ = scan[-1]
assert abs(static.sum()) < 1e-9
p_static = static @ sites[:, 2]
assert off_half(p_static) > 0.01    # non-integer atomic charges fail


def displaced(atom, u, **mesh):
    pos = sites.copy()
    pos[atom, 2] += u
    return model(pos, **mesh)[0]


du = 1e-3
dynamic = np.array([(displaced(i, du) - displaced(i, -du)) / (2 * du)
                    for i in range(5)])
assert abs(dynamic.sum()) < 1e-3
finer = (displaced(1, du, n_perp=8, n_z=32)
         - displaced(1, -du, n_perp=8, n_z=32)) / (2 * du)
assert abs(finer - dynamic[1]) < 0.03   # finite k mesh
assert abs(dynamic[1] - 3) > 0.01

# ---------- example: rough LaAlO3 values ----------
a_nm, gap_eV, eps_static, eps_electronic = 0.38, 5.6, 24.0, 4.0
a = a_nm * 1e-9
unit_uC = sc.e / a**2 * 100               # e/a^2 in uC/cm2
p_half = 0.5 * unit_uC
density = 0.5 / (a * 100) ** 2            # electrons per cm2
u_nm = 0.01
p_up, p_down = displaced(1, u_nm / a_nm), displaced(1, -u_nm / a_nm)
assert off_half(p_up) > 0.01
assert abs(p_up + p_down - 2 * p_cubic) < 1e-8
reversal = p_up - p_down
assert abs(reversal / (2 * dynamic[1] * u_nm / a_nm) - 1) < 0.05

# ---------- charged sheets: surface charge and film voltage ----------
n_cells = 12
heights = np.arange(2 * n_cells) / 2
layer_LaO = formal[0] + formal[2]
layer_AlO2 = formal[1] + formal[3] + formal[4]


def surface_charge(first, second, z0):
    """Charge below z0 averaged over a window of one cell."""
    q = np.tile([first, second], n_cells)
    z = z0 + (np.arange(4000) + 0.5) / 4000 - 0.5
    return np.mean((z[:, None] > heights) @ q)


for z0 in (5.03, 5.31, 6.77):
    assert abs(surface_charge(layer_LaO, layer_AlO2, z0) - 0.5) < 1e-3
    assert abs(surface_charge(layer_AlO2, layer_LaO, z0) + 0.5) < 1e-3
q_surface = surface_charge(layer_LaO, layer_AlO2, 5.31)
q_other = surface_charge(layer_AlO2, layer_LaO, 5.31)
sheet = np.tile([layer_LaO, layer_AlO2], n_cells) * sc.e / a**2
bare_drop = np.sum(np.cumsum(sheet)[:-1] / sc.epsilon_0 * a / 2)
bare_field = 0.5 * sc.e / a**2 / sc.epsilon_0
assert abs(bare_drop / (bare_field * n_cells * a) - 1) < 1e-12
field = bare_drop / (n_cells * a) / eps_static
field_MV_cm = field / 1e8
volt_cell = field * a
thickness_nm = gap_eV / field * 1e9

# ---------- neglected effects ----------
angle_deg = 5.0
omega = np.radians(angle_deg) * np.ones(3) / np.sqrt(3)
before, moves = [], []
for cell in itertools.product((0, 1), repeat=3):
    sign = (-1) ** sum(cell)
    al = np.array(cell) + 0.5
    for axis in np.eye(3):
        before.append(al + axis / 2)
        moves.append(sign * np.cross(omega, axis / 2))
before, moves = np.array(before), np.array(moves)
rotation_dipole = np.abs((-2 * moves).sum(axis=0)).max()
assert rotation_dipole < 1e-12
rotated = before + moves
for r in rotated:                         # inversion through one Al site
    diff = rotated - (1.0 - r)
    diff -= 2 * np.round(diff / 2)
    assert np.linalg.norm(diff, axis=1).min() < 1e-10
o_shift_nm = np.linalg.norm(moves, axis=1).max() * a_nm
doubled = np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
fine_quantum = doubled[:, 2].max() / abs(np.linalg.det(doubled))

temperature = 900.0
kT = sc.k * temperature
n_band = 2 * (2 * np.pi * sc.m_e * kT / sc.h**2) ** 1.5 * 1e-6
carriers = n_band * np.exp(-gap_eV * sc.e / (2 * kT))
breakdown_MV_cm = 5.0
mass = 0.5
gap_J = gap_eV * sc.e


def decay(x):
    """Two-band decay constant at fraction x of the way across the gap."""
    return np.sqrt(2 * mass * sc.m_e * gap_J * x * (1 - x)) / sc.hbar


exponent = 2 * quad(decay, 0, 1)[0] * gap_J / (sc.e * field)
closed = (np.pi * np.sqrt(2 * mass * sc.m_e) * gap_J**1.5
          / (4 * sc.hbar * sc.e * field))
assert abs(exponent / closed - 1) < 1e-6
tunnel_rate = sc.e * field * a / sc.h * np.exp(-exponent)
p_lattice = (eps_static - eps_electronic) * sc.epsilon_0 * field
ion_shift_nm = p_lattice * a**3 / (6 * sc.e) * 1e9

# ---------- output ----------
print("IONIC SUM (e/a^2)")
print(f"P_z, listed ion positions: {p_ionic[2]:.3f}")
print(f"P_z, inverted positions: {p_inverted:.3f}")
print(f"nuclear part of P_z: {p_nuclear:.1f}")
for (qa, qb), value in class_values.items():
    print(f"P_z for A{qa}+ B{qb}+ O3: {value:.2f}")
print("TIGHT-BINDING MODEL")
print(f"cation s level above O 2p: {onsite[0, 0]:.1f} eV")
print(f"Al-O s-p hopping: {v_al:.1f} eV")
print(f"La-O s-p hopping: {v_la:.1f} eV")
print(f"O-O sigma, pi hopping: {v_sigma:.1f}, {v_pi:.1f} eV")
print(f"model gap: {gap_model:.2f} eV")
for s, row in zip(strengths, scan):
    print(f"hopping x {s:.1f}: P_z = {row[0]:.4f} e/a^2, "
          f"Al charge = {row[2][1]:.3f} e")
print(f"static La charge: {static[0]:.3f} e")
print(f"static O charge: {static[2]:.3f} e")
print(f"P_z from static charges (wrong): {p_static:.3f} e/a^2")
for name, value in zip(names, dynamic):
    print(f"dynamical charge {name}, along z: {value:.3f} e")
print("EXAMPLE, ROUGH LaAlO3 VALUES")
print(f"cubic edge a: {a_nm:.2f} nm")
print(f"half quantum: {p_half:.1f} uC/cm2")
print(f"half electron per face: {density:.2e} per cm2")
print(f"hypothetical Al displacement: {u_nm:.3f} nm")
print(f"P(+u), P(-u): {p_up:.4f}, {p_down:.4f} e/a^2")
print(f"P(+u)-P(-u): {reversal * unit_uC:.1f} uC/cm2")
print("IDEAL FILM")
print(f"LaO, AlO2 surface charge: {q_surface:.2f}, {q_other:.2f} e/face")
print(f"permittivity static, electronic: {eps_static:.0f}, "
      f"{eps_electronic:.0f}")
print(f"gap used for film: {gap_eV:.1f} eV")
print(f"screened field: {field_MV_cm:.1f} MV/cm")
print(f"voltage per cell: {volt_cell:.2f} V")
print(f"thickness where voltage equals gap: {thickness_nm:.2f} nm")
print("NEGLECTED EFFECTS")
print(f"octahedron rotation: {angle_deg:.0f} degrees")
print(f"O shift by rotation: {o_shift_nm:.4f} nm")
print(f"net rotation dipole: {rotation_dipole:.1e} e a")
print(f"001 quantum, rotated phase: {fine_quantum:.2f} e/a^2")
print(f"field-free bulk carriers at {temperature:.0f} K: {carriers:.1e} per cm3")
print(f"rough breakdown field: {breakdown_MV_cm:.0f} MV/cm")
print(f"film field / breakdown: {field_MV_cm / breakdown_MV_cm:.1f}")
print(f"tunnelling mass: {mass:.1f} electron masses")
print(f"tunnelling exponent: {exponent:.1f}")
print(f"tunnelling rate per state: {tunnel_rate:.1e} per s")
print(f"cation-anion shift, linear screening: {ion_shift_nm:.3f} nm")
print("OK")
```

Running it gives:

```
IONIC SUM (e/a^2)
P_z, listed ion positions: -0.500
P_z, inverted positions: 0.500
nuclear part of P_z: 14.5
P_z for A1+ B5+ O3: 0.50
P_z for A2+ B4+ O3: 0.00
P_z for A3+ B3+ O3: -0.50
TIGHT-BINDING MODEL
cation s level above O 2p: 8.0 eV
Al-O s-p hopping: 2.5 eV
La-O s-p hopping: 0.8 eV
O-O sigma, pi hopping: 0.6, -0.1 eV
model gap: 6.60 eV
hopping x 0.0: P_z = 5.5000 e/a^2, Al charge = 3.000 e
hopping x 0.5: P_z = 5.5000 e/a^2, Al charge = 2.821 e
hopping x 1.0: P_z = 5.5000 e/a^2, Al charge = 2.614 e
static La charge: 2.850 e
static O charge: -1.821 e
P_z from static charges (wrong): -0.514 e/a^2
dynamical charge La, along z: 3.055 e
dynamical charge Al, along z: 3.221 e
dynamical charge O1, along z: -2.430 e
dynamical charge O2, along z: -1.923 e
dynamical charge O3, along z: -1.923 e
EXAMPLE, ROUGH LaAlO3 VALUES
cubic edge a: 0.38 nm
half quantum: 55.5 uC/cm2
half electron per face: 3.46e+14 per cm2
hypothetical Al displacement: 0.010 nm
P(+u), P(-u): 5.5849, 5.4151 e/a^2
P(+u)-P(-u): 18.8 uC/cm2
IDEAL FILM
LaO, AlO2 surface charge: 0.50, -0.50 e/face
permittivity static, electronic: 24, 4
gap used for film: 5.6 eV
screened field: 26.1 MV/cm
voltage per cell: 0.99 V
thickness where voltage equals gap: 2.15 nm
NEGLECTED EFFECTS
octahedron rotation: 5 degrees
O shift by rotation: 0.0135 nm
net rotation dipole: 0.0e+00 e a
001 quantum, rotated phase: 0.50 e/a^2
field-free bulk carriers at 900 K: 2.7e+04 per cm3
rough breakdown field: 5 MV/cm
film field / breakdown: 5.2
tunnelling mass: 0.5 electron masses
tunnelling exponent: 14.4
tunnelling rate per state: 1.3e+08 per s
cation-anion shift, linear screening: 0.026 nm
OK
```
